# A small potential update does not prove Schrödinger–Poisson convergence: a program that tests the result

```python
# RESULT UNDER TEST
# If the error of an iteration obeys e_new = lam * e_old with lam = +0.99, the
# error left after an update is lam/(1-lam) = 99 times that update.
# For Schrodinger-Poisson iteration with linear mixing alpha,
#     V_new = V + alpha*(G[V] - V),
# the error after the update is at most (1-alpha)/alpha times the update in the
# electrostatic energy norm (Hartree model, fixed Fermi level, alpha <= 1/2).
# SYMBOLS: V electron potential energy (eV), Fermi level = 0; G[V] potential
# from Poisson's equation with the electron density of V; lengths in nm.
# Model: undoped silicon film, hard walls, gate oxide in front, zero field at back.
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal

H0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e), eV nm^2
Q = sc.e / sc.epsilon_0 * 1e9                     # e^2/eps0, eV nm
KB = sc.k / sc.e                                  # eV/K
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
TEMP = 300.0
KT = KB * TEMP
FILM, OXIDE = 10.0, 7.0                           # nm
EPS_SI, EPS_OX = 11.7, 3.9
EDGE = 0.56            # conduction edge above Fermi level at zero gate voltage, eV
VG_ON, VG_PREVIOUS, VG_OFF = 3.3, 0.2, 0.0
ALPHA = 0.01
M_LONG, M_TRANS = 0.916, 0.19
# ladders: (mass along depth, density-of-states mass, number of valleys)
LADDERS = [(M_LONG, M_TRANS, 2), (M_TRANS, np.sqrt(M_LONG * M_TRANS), 4)]

n = 79
h = FILM / (n + 1)
z = h * np.arange(1, n + 1)

# Poisson matrix A: A V = Q * (sheet density per node) + gate source
gate_link = 1 / (OXIDE / EPS_OX + h / EPS_SI)
link = EPS_SI / h
diagonal = np.full(n, 2 * link)
diagonal[0] = gate_link + link
diagonal[-1] = link
A = np.diag(diagonal) - link * (np.eye(n, k=1) + np.eye(n, k=-1))
K = np.linalg.inv(A)


def levels(V, mass, step):
    t = H0 / (mass * step**2)
    return eigh_tridiagonal(2 * t + V, np.full(len(V) - 1, -t))


def density(V):
    """Electrons per area at each node, nm^-2."""
    total = np.zeros(n)
    for mz, md, valleys in LADDERS:
        E, psi = levels(V, mz, h)
        dos = valleys * md / (2 * np.pi * H0)
        total += psi**2 @ (dos * KT * np.logaddexp(0, -E / KT))
    return total


def G(V, vg):
    source = Q * density(V)
    source[0] += gate_link * (EDGE - vg)
    return K @ source


def mix(V, vg, alpha):
    return V + alpha * (G(V, vg) - V)


def biggest(x):
    return np.max(np.abs(x))


def energy_norm(x):
    return np.sqrt(x @ A @ x)


# Poisson matrix against the continuum Green function
green = OXIDE / EPS_OX + np.minimum.outer(z, z) / EPS_SI
assert np.allclose(K, green, rtol=1e-8)
# hard-wall level of a flat film against the continuum formula
flat_level = levels(np.zeros(n), M_LONG, h)[0][0]
assert abs(flat_level / (H0 * np.pi**2 / (M_LONG * FILM**2)) - 1) < 1e-3

# ---------- off state: almost no charge, gate stepped down ----------
V_off = np.full(n, EDGE - VG_OFF)
V_start = np.full(n, EDGE - VG_PREVIOUS)
for _ in range(12):
    V_off = G(V_off, VG_OFF)
    V_start = G(V_start, VG_PREVIOUS)
assert biggest(G(V_off, VG_OFF) - V_off) < 1e-11
assert biggest(G(V_start, VG_PREVIOUS) - V_start) < 1e-11
N_off = density(V_off).sum()

off_rows = []
V, old_update, count = V_start.copy(), None, 0
for tolerance in (1e-3, 1e-4, 1e-5):
    while True:
        new = mix(V, VG_OFF, ALPHA)
        update = new - V
        V, count = new, count + 1
        if biggest(update) < tolerance:
            break
        old_update = update
    error = biggest(V - V_off)
    ratio = error / biggest(update)
    factor = density(V).sum() / N_off
    assert abs(ratio - 99) < 0.05
    assert abs(KT * np.log(factor) - error) < 1e-5
    lam = biggest(update) / biggest(old_update)
    extrapolated = V + lam / (1 - lam) * update
    extrapolated_error = biggest(extrapolated - V_off)
    assert extrapolated_error < 1e-5
    off_rows.append((tolerance, count, biggest(update), error, ratio, factor,
                     lam, extrapolated_error))
    old_update = update

# ---------- on state: damped run from the off-state potential ----------
history = [V_off.copy()]
for _ in range(2500):
    history.append(mix(history[-1], VG_ON, ALPHA))
    if biggest(history[-1] - history[-2]) < 1e-7:
        break
assert biggest(history[-1] - history[-2]) < 1e-7

# density response by finite differences
V_on = history[-1].copy()
delta = 1e-4
S = np.empty((n, n))
for j in range(n):
    kick = np.zeros(n)
    kick[j] = delta
    S[:, j] = -Q * (density(V_on + kick) - density(V_on - kick)) / (2 * delta)
assert biggest(S - S.T) < 1e-5 * biggest(S)
S = (S + S.T) / 2
# reference solution by Newton steps
for _ in range(8):
    V_on = V_on + np.linalg.solve(np.eye(n) + K @ S, G(V_on, VG_ON) - V_on)
newton_residual = biggest(G(V_on, VG_ON) - V_on)
assert newton_residual < 1e-10

kappa, modes = eigh(S, A)
E_min, E_max = 1 + kappa[0], 1 + kappa[-1]
assert E_min > 1 - 1e-6
assert ALPHA * E_max < 1
# uniform shift: response from Fermi factors, and estimate of the stiffest mode
dN_dmu = 0.0
for mz, md, valleys in LADDERS:
    E = levels(V_on, mz, h)[0]
    occupation = np.exp(-np.logaddexp(0, E / KT))
    dN_dmu += valleys * md / (2 * np.pi * H0) * occupation.sum()
assert abs(S.sum() / (Q * dN_dmu) - 1) < 1e-4
E_uniform = 1 + Q * dN_dmu * OXIDE / EPS_OX
assert 0.99 * E_uniform < E_max < 1.3 * E_uniform

# stability limit and the case of a negative multiplier, in the full loop
top = modes[:, -1] / biggest(modes[:, -1])
alpha_limit = 2 / E_max
growth = []
for scale in (0.9, 1.1):
    V = V_on + 1e-6 * top
    for _ in range(10):
        V = mix(V, VG_ON, scale * alpha_limit)
    growth.append(biggest(V - V_on) / 1e-6)
    assert abs(growth[-1] / abs(1 - 2 * scale)**10 - 1) < 0.02
V = V_on + 1e-6 * top
new = mix(V, VG_ON, 1.99 / E_max)
negative_ratio = biggest(new - V_on) / biggest(new - V)
assert abs(negative_ratio - 0.99 / 1.99) < 1e-3

# density falls when the potential rises, for large random changes
rng = np.random.default_rng(1)
shapes = np.array([np.cos(m * np.pi * z / FILM) for m in range(5)])
for _ in range(20):
    Va = V_on + 0.15 * rng.normal(size=5) @ shapes
    Vb = V_on + 0.15 * rng.normal(size=5) @ shapes
    assert (density(Va) - density(Vb)) @ (Va - Vb) < 0

# guaranteed bounds along the whole nonlinear run
for V, new in zip(history[:-1], history[1:]):
    update = new - V
    assert energy_norm(V - V_on) <= energy_norm(update) / ALPHA * (1 + 1e-6)
    assert (energy_norm(new - V_on)
            <= (1 - ALPHA) / ALPHA * energy_norm(update) * (1 + 1e-6))

stop = next(k for k in range(1, len(history))
            if biggest(history[k] - history[k - 1]) < 1e-3)
V_stop = history[stop]
on_update = V_stop - history[stop - 1]
on_error = biggest(V_stop - V_on)
on_bound = (np.sqrt(np.max(np.diag(K))) * (1 - ALPHA) / ALPHA
            * energy_norm(on_update))
assert on_error <= on_bound
N_on = density(V_on).sum()
N_stop = density(V_stop).sum()
E_on, psi_on = levels(V_on, M_LONG, h)
E0_stop = levels(V_stop, M_LONG, h)[0][0]

last = history[-1] - history[-2]
before = history[-2] - history[-3]
lam_on = energy_norm(last) / energy_norm(before)
low_factor = lam_on / (1 - lam_on)
true_factor = energy_norm(history[-1] - V_on) / energy_norm(last)
assert low_factor <= true_factor * 1.001
assert 30 < true_factor < 99.001

# ---------- sizes of neglected effects (rough inputs) ----------
fine = 8 * (n + 1) - 1
h_fine = FILM / (fine + 1)
V_fine = CubicSpline(z, V_on)(h_fine * np.arange(1, fine + 1))
t_fine = H0 / (M_LONG * h_fine**2)
E0_fine = eigh_tridiagonal(2 * t_fine + V_fine, np.full(fine - 1, -t_fine),
                           select="i", select_range=(0, 0))[0][0]
grid_shift = E0_fine - E_on[0]
peak_density = np.max(density(V_on)) / h
exchange = -Q / (4 * np.pi * EPS_SI) * (3 * peak_density / (2 * np.pi))**(1 / 3)
BARRIER, M_OX = 3.1, 0.5
decay = np.sqrt(M_OX * BARRIER / H0)
slope_squared = psi_on[0, 0]**2 / h**3
penetration = -H0 / M_LONG * slope_squared * M_OX / (M_LONG * decay)
NONPARABOLIC = 0.5
kinetic = E_on[0] - psi_on[:, 0]**2 @ V_on
nonparabolic = -NONPARABOLIC * kinetic**2
field_si = Q * N_on / EPS_SI                      # V/nm
field_ox = Q * N_on / EPS_OX
far_side = max(BARRIER - field_ox * OXIDE, 0.0)
wkb = (4 / 3) * (BARRIER**1.5 - far_side**1.5) / (field_ox * np.sqrt(H0 / M_OX))
log_tunnel = -wkb / np.log(10)
DOPING = 1e15                                     # cm^-3
doping_shift = Q * DOPING * 1e-21 * FILM * (OXIDE / EPS_OX + FILM / (2 * EPS_SI))
GAP, M_HOLE = 1.12, 0.5
holes = M_HOLE / (2 * np.pi * H0) * KT * np.exp(-(GAP - EDGE) / KT)
hole_shift = Q * holes * OXIDE / EPS_OX
CHANNEL = 350.0
decay_length = np.sqrt(EPS_SI / EPS_OX * FILM * OXIDE)
drain_shift = VG_ON * np.exp(-CHANNEL / (2 * decay_length))
HOT = 398.0
hot_factor = np.exp(off_rows[0][3] / (KB * HOT))

# ---------- output ----------
print(f"film {FILM:.1f} nm, oxide {OXIDE:.1f} nm, temperature {TEMP:.0f} K")
print(f"permittivities: silicon {EPS_SI}, oxide {EPS_OX}; kT {KT:.5f} eV")
print(f"masses (m_e): {M_LONG}, {M_TRANS}; grid step {h:.3f} nm")
print(f"band edge at zero gate voltage {EDGE:.2f} eV; mixing {ALPHA}")
print(f"OFF STATE, gate {VG_PREVIOUS} V -> {VG_OFF} V")
print(f"converged electron density {N_off * 1e14:.4g} cm^-2")
for tol, k, upd, err, rat, fac, lam, ext in off_rows:
    print(f"tolerance {tol:.0e} eV: stops at iteration {k}")
    print(f"  update {upd:.4e} eV, true error {err:.4e} eV")
    print(f"  error/update {rat:.3f}, density too high by factor {fac:.4g}")
    print(f"  update ratio {lam:.6f}, extrapolated error {ext:.1e} eV")
print(f"first true error in atomic units {off_rows[0][3] / HARTREE:.4e} hartree")
print(f"ON STATE, gate {VG_ON} V, started from off-state potential")
print(f"electron density {N_on * 1e14:.4g} cm^-2, lowest level {E_on[0]:.4f} eV")
print(f"fields: silicon {field_si * 10:.3f}, oxide {field_ox * 10:.3f} MV/cm")
print(f"Newton residual {newton_residual:.1e} eV")
print(f"eigenvalues of E: min {E_min:.6f}, max {E_max:.2f}")
print(f"uniform-shift estimate of max {E_uniform:.2f}")
print(f"largest stable mixing {alpha_limit:.4f}")
print(f"10-step error factor at 0.9, 1.1 of limit: {growth[0]:.3f}, {growth[1]:.3f}")
print(f"multiplier -0.99: error/update {negative_ratio:.4f}")
print(f"update below 1e-3 eV at iteration {stop}: {biggest(on_update):.4e} eV")
print(f"  true error {on_error:.4e} eV, guaranteed bound {on_bound:.4e} eV")
print(f"  error/update (largest values) {on_error / biggest(on_update):.2f}")
print(f"  density error {100 * (N_stop / N_on - 1):.4f} %")
print(f"  lowest-level error {E0_stop - E_on[0]:.4e} eV")
print(f"end of run, iteration {len(history) - 1}, energy-norm error/update:")
print(f"  two-update estimate {low_factor:.2f}, true {true_factor:.2f}, "
      f"bound {(1 - ALPHA) / ALPHA:.2f}")
print("NEGLECTED EFFECTS (rough sizes)")
print(f"grid error of lowest level, fixed potential {grid_shift:.1e} eV")
print(f"exchange at peak density {exchange:.3f} eV")
print(f"wall penetration {penetration:.4f} eV (barrier {BARRIER} eV, mass {M_OX})")
print(f"nonparabolicity {nonparabolic:.4f} eV (coefficient {NONPARABOLIC} /eV)")
print(f"log10 of oxide tunnelling probability {log_tunnel:.1f}")
print(f"doping {DOPING:.0e} cm^-3: potential shift {doping_shift:.1e} eV")
print(f"holes, off state: {hole_shift:.1e} eV (gap {GAP} eV, mass {M_HOLE})")
print(f"drain influence with zero back field, thin-oxide formula, about three times too low {drain_shift:.1e} eV (channel {CHANNEL:.0f} nm)")
print(f"first density factor at {HOT:.0f} K instead: {hot_factor:.3g}")
print("all tests passed")
```

Output:

```
film 10.0 nm, oxide 7.0 nm, temperature 300 K
permittivities: silicon 11.7, oxide 3.9; kT 0.02585 eV
masses (m_e): 0.916, 0.19; grid step 0.125 nm
band edge at zero gate voltage 0.56 eV; mixing 0.01
OFF STATE, gate 0.2 V -> 0.0 V
converged electron density 6387 cm^-2
tolerance 1e-03 eV: stops at iteration 70
  update 9.9965e-04 eV, true error 9.8965e-02 eV
  error/update 99.000, density too high by factor 45.98
  update ratio 0.990000, extrapolated error 3.0e-07 eV
tolerance 1e-04 eV: stops at iteration 300
  update 9.9070e-05 eV, true error 9.8079e-03 eV
  error/update 99.000, density too high by factor 1.461
  update ratio 0.990000, extrapolated error 2.0e-10 eV
tolerance 1e-05 eV: stops at iteration 529
  update 9.9175e-06 eV, true error 9.8183e-04 eV
  error/update 99.000, density too high by factor 1.039
  update ratio 0.990000, extrapolated error 1.8e-11 eV
first true error in atomic units 3.6369e-03 hartree
ON STATE, gate 3.3 V, started from off-state potential
electron density 7.834e+12 cm^-2, lowest level -0.0185 eV
fields: silicon 1.212, oxide 3.635 MV/cm
Newton residual 1.4e-13 eV
eigenvalues of E: min 1.000000, max 79.79
uniform-shift estimate of max 74.41
largest stable mixing 0.0251
10-step error factor at 0.9, 1.1 of limit: 0.107, 6.192
multiplier -0.99: error/update 0.4975
update below 1e-3 eV at iteration 80: 9.9075e-04 eV
  true error 6.9734e-02 eV, guaranteed bound 4.3347e-01 eV
  error/update (largest values) 70.39
  density error -1.0785 %
  lowest-level error 9.6986e-03 eV
end of run, iteration 902, energy-norm error/update:
  two-update estimate 97.75, true 97.85, bound 99.00
NEGLECTED EFFECTS (rough sizes)
grid error of lowest level, fixed potential 1.3e-04 eV
exchange at peak density -0.031 eV
wall penetration -0.0067 eV (barrier 3.1 eV, mass 0.5)
nonparabolicity -0.0010 eV (coefficient 0.5 /eV)
log10 of oxide tunnelling probability -29.1
doping 1e+15 cm^-3: potential shift 4.0e-04 eV
holes, off state: 6.9e-10 eV (gap 1.12 eV, mass 0.5)
drain influence with zero back field, thin-oxide formula, about three times too low 1.9e-05 eV (channel 350 nm)
first density factor at 398 K instead: 17.9
all tests passed
```
